# Sader-Jarvis Force Recovery: Kernel, Sampling and Truncation Errors for a Morse Bond: test program

```python
"""Sader-Jarvis force recovery tested on synthetic Morse data.

Result under test: with Omega = (frequency shift)/(free frequency),
  F(z) = 2k int_z^inf { [1 + sqrt(a)/(8 sqrt(pi (t-z)))] Omega(t)
                        - a^(3/2)/sqrt(2(t-z)) dOmega/dt } dt
is an approximate inverse. For a Morse force its kernel and truncation
errors follow closed formulas, and its sampling error approaches one as
the step h becomes small.
Symbols: a amplitude, k sensor stiffness, z closest approach, h sampling
step, L end of record, kappa Morse decay rate. F > 0 is repulsive.
Units inside: nm, nN, nN nm; a stiffness in N/m equals nN/nm.
Force errors in percent are divided by the peak attraction; + means
repulsive. Two results are relative to the exact force instead: the kernel
error at a given x, for one exponential, and the relative change of the
Morse peak, where - means a weaker attraction.
"""
import numpy as np
from mpmath import zeta
from scipy import constants
from scipy.integrate import quad
from scipy.special import erf, erfcx, i1e

EV = constants.e * 1e18                 # one eV in nN nm
k_sensor, f_free, temperature = 1800.0, 30000.0, 5.0
depth_ev, z_zero, z_peak = 2.0, 0.24, 0.30
kappa = np.log(2) / (z_peak - z_zero)
depth = depth_ev * EV
rates = np.array([kappa, 2 * kappa])
strengths = 2 * depth * kappa * np.array([-1.0, 1.0])
a_ref, h_ref, L_ref = 0.1, 0.01, 0.6

NODES = 64
u_nodes = np.cos((np.arange(NODES) + 0.5) * np.pi / NODES)


def morse_energy(z):
    y = np.exp(-kappa * (z - z_zero))
    return depth * (y * y - 2 * y)


def morse_force(z):
    y = np.exp(-kappa * (z - z_zero))
    return 2 * depth * kappa * (y * y - y)


def morse_slope(z):
    y = np.exp(-kappa * (z - z_zero))
    return 2 * depth * kappa**2 * (y - 2 * y * y)


def shift_average(d, a, force, k=k_sensor):
    """First-order relative shift: cycle average by Chebyshev quadrature."""
    z = np.asarray(d)[..., None] + a * (1 + u_nodes)
    return -(force(z) @ u_nodes) / (NODES * a * k)


def shift_full_motion(d, a, k):
    """Relative shift from the full period between two turning points."""
    near, far = morse_energy(d), morse_energy(d + 2 * a)
    chord = 0.5 * near * (1 - u_nodes) + 0.5 * far * (1 + u_nodes)
    excess = chord - morse_energy(d + a * (1 + u_nodes))
    g = 1 + excess / (0.5 * k * a * a * (1 - u_nodes**2))
    return 1 / np.mean(1 / np.sqrt(g)) - 1


def shift_closed(d, a, order=0):
    """Derivative of given order of the closed-form Morse shift."""
    terms = strengths * i1e(rates * a) * (-rates)**order
    return np.sum(terms * np.exp(-rates * (d - z_zero))) / (a * k_sensor)


def bracket(x):
    return 1 + np.sqrt(x) / 8 + np.sqrt(np.pi / 2) * x**1.5


def kernel_ratio(x):
    return 2 * i1e(x) / x * bracket(x)


def recovered_closed(z, a, L=np.inf):
    """Continuum Sader-Jarvis force for Morse data ending at L."""
    x, s = rates * a, rates * (L - z)
    part = 1 - np.exp(-s) + (bracket(x) - 1) * erf(np.sqrt(s))
    return np.sum(strengths * np.exp(-rates * (z - z_zero))
                  * 2 * i1e(x) / x * part)


def recovered_integral(z, a, force, slope, start, stop):
    """Sader-Jarvis integral over start < t < stop, using t = z + v^2."""
    def integrand(v):
        t = z + v * v
        om = shift_average(t, a, force)
        dom = shift_average(t, a, slope)
        return 4 * k_sensor * (v * om + np.sqrt(a / np.pi) / 8 * om
                               - a**1.5 / np.sqrt(2) * dom)
    return quad(integrand, np.sqrt(start - z), np.sqrt(stop - z),
                epsabs=1e-11, epsrel=1e-10, limit=200)[0]


def record(z, L, h):
    return z + h * np.arange(int(round((L - z) / h)) + 1)


def product_weights(n, h, a):
    """Weights for piecewise-linear data with exact root-weight moments."""
    w = np.zeros(n)
    if n == 1:
        return w
    r = h * np.arange(n)
    m0 = 2 * np.diff(np.sqrt(r))
    m1 = 2 / 3 * np.diff(r**1.5)
    right = (m1 - r[:-1] * m0) / h
    c_half, c_slope = np.sqrt(a / np.pi) / 8, a**1.5 / np.sqrt(2)
    w[:-1] += h / 2 + c_half * (m0 - right) + c_slope * m0 / h
    w[1:] += h / 2 + c_half * right - c_slope * m0 / h
    return w


def recover(data, h, a):
    return 2 * k_sensor * product_weights(len(data), h, a) @ data


def recover_nodes(data, h, a, frozen_cell):
    """Trapezoid on nodes; singular cell omitted or numerator frozen."""
    g = (np.sqrt(a / np.pi) / 8 * data
         - a**1.5 / np.sqrt(2) * np.gradient(data, h, edge_order=2))
    r = h * np.arange(1, len(data))
    total = np.trapezoid(data, dx=h) if hasattr(np, "trapezoid") \
        else np.trapz(data, dx=h)
    values = g[1:] / np.sqrt(r)
    total += h * (np.sum(values) - 0.5 * (values[0] + values[-1]))
    if frozen_cell:
        total += 2 * np.sqrt(h) * g[0]
    return 2 * k_sensor * total


def exponential_tail(z, L, data, h, a):
    """Missing tail if the last two samples continue exponentially."""
    lam = np.log(data[-2] / data[-1]) / h
    root = np.sqrt(np.pi / lam) * erfcx(np.sqrt(lam * (L - z)))
    factor = np.sqrt(a / np.pi) / 8 + a**1.5 * lam / np.sqrt(2)
    return 2 * k_sensor * data[-1] * (1 / lam + factor * root)


peak = abs(morse_force(z_peak))


def pct(force_difference):
    return 100 * force_difference / peak


# The Morse parameters place the attraction maximum where intended.
scan = np.linspace(0.2, 1.0, 80001)
assert abs(scan[np.argmin(morse_force(scan))] - z_peak) < 2e-5
assert abs(peak / (depth * kappa / 2) - 1) < 1e-12

# First-order shift against the full nonlinear period.
deviation = []
for k in (k_sensor, 10 * k_sensor):
    first = shift_average(z_peak, a_ref, morse_force, k)
    deviation.append(shift_full_motion(z_peak, a_ref, k) / first - 1)
assert abs(deviation[0]) < 0.01
assert 8 < deviation[0] / deviation[1] < 12

# Closed shift and closed recovered force against direct quadrature.
amplitudes = (0.01, 0.03, 0.05, 0.1, 0.3, 1.0)
for a in amplitudes:
    for z in (z_zero, z_peak):
        direct = shift_average(z, a, morse_force)
        assert abs(direct - shift_closed(z, a)) < 1e-9 * peak / (a * k_sensor)
        for L in (L_ref, z + 4.0):
            direct = recovered_integral(z, a, morse_force, morse_slope, z, L)
            assert abs(direct - recovered_closed(z, a, L)) < 1e-7 * peak

# Kernel error for one exponential and its amplification at the Morse peak.
x_scan = np.geomspace(1e-3, 1e3, 20001)
eps = kernel_ratio(x_scan) - 1
low, high = np.argmin(eps), np.argmax(eps)
assert np.max(np.abs(eps)) < 0.05
peak_ratio = 2 * kernel_ratio(x_scan) - kernel_ratio(2 * x_scan) - 1
worst = np.argmax(np.abs(peak_ratio))
assert abs(peak_ratio[worst]) > np.max(np.abs(eps))

# Sampling laws at a very small step.
h_fine, L_far = 1e-4, 1.5
zeta_half, zeta_minus = float(zeta(0.5)), float(zeta(-0.5))


def sampling_law(z, h, a):
    return (2 * np.sqrt(2) * k_sensor * zeta_minus * (a * h)**1.5
            * shift_closed(z, a, 2))


law_ratio = []
for z in (z_zero, z_peak):
    data = shift_average(record(z, L_far, h_fine), a_ref, morse_force)
    error = recover(data, h_fine, a_ref) - recovered_closed(z, a_ref, L_far)
    law_ratio.append(error / sampling_law(z, h_fine, a_ref))
    assert abs(law_ratio[-1] - 1) < 0.05   # next order is relative sqrt(h)

data = shift_average(record(z_zero, L_far, h_fine), a_ref, morse_force)
g0, g1 = [2 * k_sensor * (np.sqrt(a_ref / np.pi) / 8
          * shift_closed(z_zero, a_ref, n)
          - a_ref**1.5 / np.sqrt(2) * shift_closed(z_zero, a_ref, n + 1))
          for n in (0, 1)]
for frozen, c0 in ((False, zeta_half - 0.5), (True, zeta_half + 1.5)):
    error = (recover_nodes(data, h_fine, a_ref, frozen)
             - recovered_closed(z_zero, a_ref, L_far))
    law = c0 * h_fine**0.5 * g0 + (zeta_minus - 0.5) * h_fine**1.5 * g1
    assert abs(error / law - 1) < 0.03

print(f"Sensor: k = {k_sensor:.0f} N/m, f0 = {f_free:.0f} Hz")
print(f"Morse: E = {depth_ev:.1f} eV, kappa = {kappa:.3f} 1/nm")
print(f"Zero force at {z_zero:.2f} nm, peak at {z_peak:.2f} nm")
print(f"Peak attraction = {peak:.4f} nN = {peak / EV:.3f} eV/nm")
print(f"Reference: a={a_ref} nm, h={1e3 * h_ref:.0f} pm, L={L_ref} nm")
print(f"Kernel error min {100 * eps[low]:.2f} % at x={x_scan[low]:.3f}")
print(f"Kernel error max {100 * eps[high]:.2f} % at x={x_scan[high]:.3f}")
print(f"Worst relative change of Morse peak: {100 * peak_ratio[worst]:.2f} %"
      f" at kappa*a={x_scan[worst]:.3f}, a={x_scan[worst] / kappa:.4f} nm")

print("Amplitude scan; errors in % of peak; h=10 pm, L=0.6 nm")
print("a/nm kappa*a shift/Hz@peak kernel@zero kernel@peak sample@peak cut@peak")
cuts = {}
for a in amplitudes:
    data = shift_average(record(z_peak, L_ref, h_ref), a, morse_force)
    finite = recovered_closed(z_peak, a, L_ref)
    full = recovered_closed(z_peak, a)
    cuts[a] = finite - full
    print(f"{a:.2f} {kappa * a:.3f} {f_free * data[0]:.2f} "
          f"{pct(recovered_closed(z_zero, a)):.2f} {pct(full + peak):.2f} "
          f"{pct(recover(data, h_ref, a) - finite):.2f} {pct(cuts[a]):.2f}")
assert abs(cuts[1.0]) < abs(cuts[0.01])

# Frequency noise, independent from sample to sample.
noise_hz = 0.1


def force_noise(h):
    w = product_weights(len(record(z_zero, L_far, h)), h, a_ref)
    return 2 * k_sensor * noise_hz / f_free * np.sqrt(np.sum(w * w))


assert abs(force_noise(0.001) / force_noise(0.01) / np.sqrt(10) - 1) < 0.1
print(f"zeta(1/2)={zeta_half:.5f}, zeta(-1/2)={zeta_minus:.5f}")
print(f"Measured/law at h=0.1 pm: {law_ratio[0]:.4f} (zero), "
      f"{law_ratio[1]:.4f} (peak)")
print(f"Step scan, a=0.1 nm, L=1.5 nm; % of peak; noise {noise_hz} Hz rms")
print("h/pm omitted@zero frozen@zero product@zero law@zero product@peak noise")
for h in (0.02, 0.01, 0.005, 0.002, 0.001):
    data = shift_average(record(z_zero, L_far, h), a_ref, morse_force)
    target = recovered_closed(z_zero, a_ref, L_far)
    at_peak = shift_average(record(z_peak, L_far, h), a_ref, morse_force)
    error_peak = (recover(at_peak, h, a_ref)
                  - recovered_closed(z_peak, a_ref, L_far))
    print(f"{1e3 * h:.0f} "
          f"{pct(recover_nodes(data, h, a_ref, False) - target):.2f} "
          f"{pct(recover_nodes(data, h, a_ref, True) - target):.3f} "
          f"{pct(recover(data, h, a_ref) - target):.3f} "
          f"{pct(sampling_law(z_zero, h, a_ref)):.3f} "
          f"{pct(error_peak):.3f} {pct(force_noise(h)):.3f}")

# Rough blunt-tip van der Waals background, set back from the front atom.
hamaker_ev, radius, setback = 1.0, 5.0, 0.5


def vdw_force(z):
    return -hamaker_ev * EV * radius / (6 * (z + setback)**2)


def vdw_slope(z):
    return hamaker_ev * EV * radius / (3 * (z + setback)**3)


print("Range scan at peak, a=0.1 nm; % of peak")
print("L/nm Morse_cut Morse_after_tail vdW_cut")
for L in (0.5, 0.6, 0.7, 0.9):
    full = recovered_closed(z_peak, a_ref)
    cut = recovered_closed(z_peak, a_ref, L) - full
    data = shift_average(record(z_peak, L, 0.001), a_ref, morse_force)
    repaired = (recover(data, 0.001, a_ref)
                + exponential_tail(z_peak, L, data, 0.001, a_ref) - full)
    vdw_cut = -recovered_integral(z_peak, a_ref, vdw_force, vdw_slope,
                                  L, np.inf)
    if L == L_ref:
        assert abs(repaired) < 0.2 * abs(cut)
    if L == 0.9:
        assert abs(vdw_cut) > 10 * abs(cut)
    print(f"{L:.1f} {pct(cut):.3f} {pct(repaired):.3f} {pct(vdw_cut):.3f}")

print("Reference ledger: nN, then kernel, cut, sampling, total in % of peak")
for name, z in (("zero", z_zero), ("peak", z_peak)):
    data = shift_average(record(z, L_ref, h_ref), a_ref, morse_force)
    result = recover(data, h_ref, a_ref)
    full, finite = recovered_closed(z, a_ref), recovered_closed(z, a_ref, L_ref)
    true = morse_force(z)
    print(f"{name}: true {true:.4f}, recovered {result:.4f}; "
          f"{pct(full - true):.2f}, {pct(finite - full):.2f}, "
          f"{pct(result - finite):.2f}, {pct(result - true):.2f}")

grid = record(z_zero, L_ref, h_ref)
data = shift_average(grid, a_ref, morse_force)
curve = np.array([recover(data[i:], h_ref, a_ref) for i in range(len(grid))])
curve_error = curve - morse_force(grid)
i_bad, i_min = np.argmax(np.abs(curve_error)), np.argmin(curve)
print(f"Whole curve: worst error {pct(curve_error[i_bad]):.2f} % of peak"
      f" at {grid[i_bad]:.2f} nm")
print(f"Recovered minimum {curve[i_min]:.4f} nN at {grid[i_min]:.2f} nm")

# Sizes of effects outside the ideal Morse record.
total_data = shift_average(record(z_peak, L_ref, 0.001), a_ref,
                           lambda z: morse_force(z) + vdw_force(z))
complete = (recovered_closed(z_peak, a_ref)
            + recovered_integral(z_peak, a_ref, vdw_force, vdw_slope,
                                 z_peak, np.inf))
tail_error = (recover(total_data, 0.001, a_ref)
              + exponential_tail(z_peak, L_ref, total_data, 0.001, a_ref)
              - complete)
data = shift_average(record(z_peak, L_far, 0.001), a_ref, morse_force)
wrong_a = recover(data, 0.001, 1.05 * a_ref) - recover(data, 0.001, a_ref)
thermal_pm = 1e12 * np.sqrt(constants.k * temperature / k_sensor)
local_stiffness = 100.0
print(f"Second-order change of shift at peak: {100 * deviation[0]:.3f} %")
print(f"vdW inputs: H={hamaker_ev} eV, R={radius} nm, setback={setback} nm")
print(f"vdW force at peak position: {vdw_force(z_peak):.4f} nN")
print(f"Exponential tail on Morse+vdW, L=0.6 nm: {pct(tail_error):.2f} %")
print(f"Amplitude set 5 % too high: force change {pct(wrong_a):.2f} %")
print(f"Thermal rms motion at {temperature:.0f} K: {thermal_pm:.3f} pm")
print(f"Junction relaxation at {local_stiffness:.0f} N/m: "
      f"{1e3 * peak / local_stiffness:.1f} pm")
print(f"Largest attractive force gradient: {np.max(morse_slope(scan)):.2f} N/m")
print("checks complete")
```

Printed output:

```
Sensor: k = 1800 N/m, f0 = 30000 Hz
Morse: E = 2.0 eV, kappa = 11.552 1/nm
Zero force at 0.24 nm, peak at 0.30 nm
Peak attraction = 1.8509 nN = 11.552 eV/nm
Reference: a=0.1 nm, h=10 pm, L=0.6 nm
Kernel error min -4.59 % at x=0.349
Kernel error max 1.71 % at x=2.261
Worst relative change of Morse peak: -7.28 % at kappa*a=0.530, a=0.0459 nm
Amplitude scan; errors in % of peak; h=10 pm, L=0.6 nm
a/nm kappa*a shift/Hz@peak kernel@zero kernel@peak sample@peak cut@peak
0.01 0.116 -33.28 -6.39 0.98 0.01 5.63
0.03 0.347 -66.69 6.20 6.14 -0.42 4.83
0.05 0.578 -76.42 13.82 7.22 -0.65 4.25
0.10 1.155 -67.23 8.06 2.32 -0.75 3.34
0.30 3.466 -23.97 -5.32 -2.45 -0.58 2.18
1.00 11.552 -4.48 0.11 0.57 -0.52 1.75
zeta(1/2)=-1.46035, zeta(-1/2)=-0.20789
Measured/law at h=0.1 pm: 0.9777 (zero), 0.9770 (peak)
Step scan, a=0.1 nm, L=1.5 nm; % of peak; noise 0.1 Hz rms
h/pm omitted@zero frozen@zero product@zero law@zero product@peak noise
20 -88.87 20.817 -11.238 -17.589 -1.786 0.258
10 -72.26 10.592 -4.675 -6.219 -0.755 0.344
5 -54.92 4.821 -1.824 -2.199 -0.297 0.480
2 -36.27 1.739 -0.498 -0.556 -0.082 0.756
1 -26.02 0.887 -0.182 -0.197 -0.030 1.069
Range scan at peak, a=0.1 nm; % of peak
L/nm Morse_cut Morse_after_tail vdW_cut
0.5 10.932 -0.228 6.520
0.6 3.343 -0.048 5.398
0.7 1.023 -0.032 4.553
0.9 0.097 -0.030 3.373
Reference ledger: nN, then kernel, cut, sampling, total in % of peak
zero: true 0.0000, recovered 0.1232; 8.06, 3.27, -4.67, 6.65
peak: true -1.8509, recovered -1.7600; 2.32, 3.34, -0.75, 4.91
Whole curve: worst error 6.65 % of peak at 0.24 nm
Recovered minimum -1.7600 nN at 0.30 nm
Second-order change of shift at peak: 0.114 %
vdW inputs: H=1.0 eV, R=5.0 nm, setback=0.5 nm
vdW force at peak position: -0.2086 nN
Exponential tail on Morse+vdW, L=0.6 nm: 3.57 %
Amplitude set 5 % too high: force change -2.84 %
Thermal rms motion at 5 K: 0.196 pm
Junction relaxation at 100 N/m: 18.5 pm
Largest attractive force gradient: 10.69 N/m
checks complete
```
